# Two-phonon flexural scattering and harmonic resistivity of unstrained suspended graphene: verification in Python

```python
"""Two-phonon flexural scattering in unstrained suspended graphene.
Result under test (harmonic sheet, unrelaxed in-plane strain, Born approximation,
high temperature, carriers at the Fermi energy):
  rho = (h/e^2) (kT)^2 [ (g^2/2)(Lam-1/2) + B^2 Lam ] / (16 pi^2 kappa^2 (hbar v)^2 n)
with Lam = ln(kF/qc), kF^2 = pi n.
g: screened deformation potential, B = hbar v beta/(2a): gauge coupling (eV),
kappa: bending rigidity (eV), qc: infrared cutoff (1/nm), n: net density (1/nm^2),
v: Dirac velocity, a: bond length. Energies in eV and lengths in nm throughout.
Q = k'-k is the momentum transfer, shared by flexural modes q and p = Q-q.
In-plane displacements are assumed independent of the height h. Their elastic
response to h would change the coupling at the same order. At the parameters
below it would lower rho roughly thirteenfold in momentum balance, and roughly
sixteenfold in the full angular solution of the Boltzmann equation. The stiffening and residual-strain ratios
also use the unrelaxed coupling.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
e = sc.e
hbar = sc.hbar / e                       # eV s
kB = sc.k / e                            # eV/K
R_half = sc.h / (2 * e**2)               # ohm

# Rough typical parameters of suspended graphene
velocity = 1.0e6                         # m/s
bond = 0.142                             # nm
beta = 3.0
g = 3.0                                  # eV
kappa = 1.1                              # eV
mass_density = 7.6e-7                    # kg/m^2
lame_mu, lame_lambda = 900.0, 200.0      # eV/nm^2
sheet = 1000.0                           # nm
density = 4.0e-3                         # 1/nm^2, equal to 4e11 1/cm^2
temperature = 100.0                      # K

hv = hbar * velocity * 1e9               # eV nm
B = hv * beta / (2 * bond)
qc = 2 * pi / sheet
alpha = np.sqrt(kappa * e / mass_density) * 1e18    # nm^2/s
young = 4 * lame_mu * (lame_lambda + lame_mu) / (lame_lambda + 2 * lame_mu)
gx, gw = np.polynomial.legendre.leggauss(48)


def nodes(lo, hi):
    return 0.5 * (hi - lo) * gx + 0.5 * (hi + lo), 0.5 * (hi - lo) * gw


def pair_nodes(Q, cutoff):
    """Quadrature over q with |q|>cutoff and |p|>cutoff.
    Only |q|<|p| is sampled; the exchange q<->p doubles it."""
    qs, angles, weights = [], [], []
    if cutoff < Q / 2:
        s, ws = nodes(np.log(cutoff), np.log(Q / 2))
        t, wt = nodes(0, 2 * pi)
        r = np.exp(s)[:, None] + 0 * t[None, :]
        qs.append(r.ravel())
        angles.append((t[None, :] + 0 * r).ravel())
        weights.append((ws[:, None] * wt[None, :] * r**2).ravel())
    start = np.arccos(min(1.0, Q / (2 * cutoff)))
    u, wu = nodes(start, pi / 2)
    r = (Q / (2 * np.cos(u)))[:, None] + 0 * gx[None, :]
    t = u[:, None] + (pi - u)[:, None] * (gx[None, :] + 1)
    w = (wu * np.tan(u) * (pi - u))[:, None] * gw[None, :] * r**2
    qs.append(r.ravel())
    angles.append(t.ravel())
    weights.append(w.ravel())
    q, t = np.concatenate(qs), np.concatenate(angles)
    w = 2 * np.concatenate(weights) / (4 * pi**2)
    px, py = Q - q * np.cos(t), -q * np.sin(t)
    return q, np.hypot(px, py), t, np.arctan2(py, px), w


def angular_parts(Q, cutoff, c, gs, gauge, factor=None):
    """Coefficients of 1, sin(3 theta_Q), cos(6 theta_Q) in the pair integral."""
    q, p, tq, tp, w = pair_nodes(Q, cutoff)
    w = w / (q * p)**2
    if factor is not None:
        w = w * factor(q, p)
    even = np.sum(w * ((gs * c * np.cos(tq - tp))**2 + gauge**2 / 2))
    three = np.sum(w * 2 * gs * c * gauge * np.cos(tq - tp) * np.cos(tq + tp))
    six = -np.sum(w * gauge**2 / 2 * np.cos(2 * (tq + tp)))
    return even, three, six


def scattering_angles():
    t, wt = nodes(0, 1)
    return pi * t**2, 2 * pi * t * wt


def numeric_rate(n, T, cutoff, factor=None, coupling=None):
    """hbar/tau in eV by direct quadrature over angles and phonon pairs."""
    kF = np.sqrt(pi * n)
    total = 0.0
    for th, w in zip(*scattering_angles()):
        s = np.sin(th / 2)
        gs = g if coupling is None else coupling(s)
        even = angular_parts(2 * kF * s, cutoff, np.cos(th / 2), gs, B, factor)[0]
        total += 2 * w * 2 * s**2 * 0.5 * (kB * T / kappa)**2 * even
    return kF / (2 * pi * hv) * total


def resistivity(rate, n):
    return R_half * rate / (hv * np.sqrt(pi * n))


def closed_resistivity(n, T, cutoff):
    lam = np.log(np.sqrt(pi * n) / cutoff)
    bracket = g**2 / 2 * (lam - 0.5) + B**2 * lam
    return 2 * R_half * (kB * T)**2 * bracket / (16 * pi**2 * kappa**2 * hv**2 * n)


def quantum_factor(T):
    """All two-phonon processes with Pauli blocking, relative to classical sheet."""
    def factor(q, p):
        a = np.minimum(hbar * alpha * q**2 / (kB * T), 600.0)
        b = np.minimum(hbar * alpha * p**2 / (kB * T), 600.0)
        na, nb = 1 / np.expm1(a), 1 / np.expm1(b)
        y = a - b
        y = np.where(np.abs(y) < 1e-12, 1e-12, y)
        both = 2 * na * nb * (a + b) / (-np.expm1(-(a + b)))
        exchange = 2 * na * (nb + 1) * y / (-np.expm1(-y))
        return (both + exchange) * a * b / 4
    return factor


def boltzmann_ratio(n, cutoff, jmax):
    """Full angular solution divided by the momentum-balance resistivity."""
    m = 1 + 3 * np.arange(-jmax, jmax + 1)
    diff = np.abs(m[:, None] - m[None, :])
    C = np.zeros(diff.shape)
    kF = np.sqrt(pi * n)
    for th, w in zip(*scattering_angles()):
        c0, c3, c6 = angular_parts(2 * kF * np.sin(th / 2), cutoff,
                                   np.cos(th / 2), g, B)
        part = c0 * (diff == 0) - c3 / 2 * (diff == 3) - c6 / 2 * (diff == 6)
        sm = np.sin(m * th / 2)
        C += w * np.outer(sm, sm) * part
    assert np.linalg.eigvalsh(C).min() > 0
    return 1 / (C[jmax, jmax] * np.linalg.inv(C)[jmax, jmax])


def spinor_overlaps(phi1, phi2):
    one = np.array([1, np.exp(1j * phi1)]) / np.sqrt(2)
    two = np.array([1, np.exp(1j * phi2)]) / np.sqrt(2)
    sx = np.array([[0, 1], [1, 0]])
    sy = np.array([[0, -1j], [1j, 0]])
    return [two.conj() @ M @ one for M in (np.eye(2), sx, sy)]


# Random harmonic membranes: spinor matrix element from the strain definition
rng = np.random.default_rng(7)
N, gt, bt, theta = 12, 1.0, 0.8, 1.2
m1 = np.fft.fftfreq(N, 1 / N)
qx, qy = np.meshgrid(m1, m1, indexing="ij")
q2 = qx**2 + qy**2
mask = (np.abs(qx) <= 4) & (np.abs(qy) <= 4) & (q2 > 0)
amp = np.where(mask, 1 / np.where(q2 > 0, q2, 1), 0)
Qv = np.array([2, 1])
tQ = np.arctan2(Qv[1], Qv[0])
o0, ox, oy = spinor_overlaps(tQ - pi / 2 - theta / 2, tQ - pi / 2 + theta / 2)
grid = 2 * pi * np.arange(N) / N
phase = np.exp(-1j * (Qv[0] * grid[:, None] + Qv[1] * grid[None, :]))
samples = []
for _ in range(10):
    hq = np.fft.fft2(rng.standard_normal((4000, N, N))) / N * amp
    hx = np.fft.ifft2(1j * qx * hq).real * N**2
    hy = np.fft.ifft2(1j * qy * hq).real * N**2
    uxx, uyy, uxy = hx**2 / 2, hy**2 / 2, hx * hy / 2
    V = gt * o0 * (uxx + uyy) + bt * (ox * (uxx - uyy) - 2 * oy * uxy)
    samples.append(np.abs(np.mean(V * phase, axis=(1, 2)))**2)
membrane = np.mean(samples)
pair_sum = 0.0
for a1 in range(-4, 5):
    for a2 in range(-4, 5):
        b1, b2 = Qv[0] - a1, Qv[1] - a2
        qq, pp = np.hypot(a1, a2), np.hypot(b1, b2)
        if qq == 0 or pp == 0 or max(abs(b1), abs(b2)) > 4:
            continue
        tq, tp = np.arctan2(a2, a1), np.arctan2(b2, b1)
        K = gt * np.cos(theta / 2) * np.cos(tq - tp) + bt * np.sin(tQ + tq + tp)
        pair_sum += 0.5 * K**2 / (qq * pp)**2
assert abs(membrane / pair_sum - 1) < 0.06    # sampling noise of a fourth moment

# Angular parts of the pair integral against their logarithmic closed forms
Qt, cut, ct = 1.0, 0.01, 0.6
L = np.log(Qt / cut)
found = angular_parts(Qt, cut, ct, g, B)
expected = ((g**2 * ct**2 + B**2) * L / (2 * pi * Qt**2),
            g * ct * B * (L - 0.5) / (pi * Qt**2), -B**2 / (4 * pi * Qt**2))
for got, want in zip(found, expected):
    assert abs(got / want - 1) < 2e-3         # omitted terms are of order (cut/Q)^2

# Pauli factor of an inelastic transition, energies in units of kT
E = np.arange(-60, 60, 0.01)
for w in (-2.5, 0.7, 4.0):
    direct = np.sum(expit(-E) * expit(E + w)) * 0.01
    assert abs(direct - w / (1 - np.exp(-w))) < 1e-6

# Closed resistivity against the full inelastic quadrature, carriers held at EF
kF = np.sqrt(pi * density)
EF = hv * kF
kT = kB * temperature
strict = resistivity(numeric_rate(density, temperature, 1e-3 * kF), density)
assert abs(strict / closed_resistivity(density, temperature, 1e-3 * kF) - 1) < 1e-3
classical_rate = numeric_rate(density, temperature, qc)
temps = (50.0, 100.0, 200.0)
rho_T = [resistivity(numeric_rate(density, T, qc, quantum_factor(T)), density)
         for T in temps]
exponent = np.log(rho_T[2] / rho_T[0]) / np.log(temps[2] / temps[0])
assert abs(exponent - 2) < 3e-3
dens = (2e-3, 4e-3, 8e-3)
rho_n = [resistivity(numeric_rate(n, temperature, qc, quantum_factor(temperature)), n)
         for n in dens]
for n, r in zip(dens, rho_n):
    assert abs(r / closed_resistivity(n, temperature, qc) - 1) < 0.04  # order qc/kF
T_BG = hbar * alpha * (2 * kF)**2 / kB
cold = numeric_rate(density, T_BG / 5, qc, quantum_factor(T_BG / 5))
cold_ratio = cold / numeric_rate(density, T_BG / 5, qc)
assert cold_ratio < 0.85                      # the T^2 law must fail here
inelastic_ratio = rho_T[1] / resistivity(classical_rate, density)
assert abs(inelastic_ratio - 1) < 3e-3

# Full angular solution of the Boltzmann equation
ratios = [boltzmann_ratio(n, qc, 5) for n in dens]
assert abs(ratios[1] - boltzmann_ratio(density, qc, 3)) < 5e-3
assert all(0.5 < r <= 1 + 1e-12 for r in ratios)

# Thermal smearing at fixed net density, energies in units of kT.
# The logarithm is held constant here; its energy dependence raises the
# resistivity by about 1% at 100 K and 3% at 200 K.
r = EF / kT
Ep = np.arange(0, 80, 0.002)


def net_density(mu):
    return 2 * np.sum(Ep * (expit(mu - Ep) - expit(-mu - Ep))) * 0.002


mu = brentq(lambda m: net_density(m) - r**2, 0.1, 2 * r)
Ew = np.arange(-80, 80, 0.002)
mean_E2 = np.sum(Ew**2 * expit(Ew - mu) * expit(mu - Ew)) * 0.002
assert abs(mean_E2 / r**2 - 1) < 1e-4
assert abs((mu**2 + pi**2 / 3) / r**2 - 1) < 1e-4

# Anharmonic loop that fixes the stiffening wavevector
lx, lw = np.polynomial.legendre.leggauss(300)
t = 0.5 * (lx + 1)
k = (t / (1 - t))[:, None]
dk = (0.5 * lw / (1 - t)**2)[:, None]
ang = (0.5 * pi * (lx + 1))[None, :]
loop = 2 * np.sum(k * dk * 0.5 * pi * lw[None, :] * np.sin(ang)**4
                  / (k**2 + 2 * k * np.cos(ang) + 1)**2) / (4 * pi**2)
assert abs(loop / (3 / (16 * pi)) - 1) < 5e-3
q_star = np.sqrt(3 * kT * young / (16 * pi * kappa**2))
T_star = temperature * (2 * kF / q_star)**2


def stiffened(q, p):
    s = [0.5 + np.sqrt(0.25 + (q_star / x)**2) for x in (q, p)]
    return 1 / (s[0] * s[1])


anharmonic_ratio = numeric_rate(density, temperature, qc, stiffened) / classical_rate

# Residual isotropic strain adds tension to the bending energy
strain = 1e-4
tension = 2 * (lame_lambda + lame_mu) * strain
strain_ratio = numeric_rate(
    density, temperature, qc,
    lambda q, p: 1 / ((1 + tension / (kappa * q**2)) * (1 + tension / (kappa * p**2)))
) / classical_rate
strain_cross = kappa * kF**2 / (2 * (lame_lambda + lame_mu))

# Angle-dependent static screening with the same coupling at Q = 2 kF
fine = e**2 / (4 * pi * sc.epsilon_0 * sc.hbar * velocity)
screen_ratio = numeric_rate(
    density, temperature, qc,
    coupling=lambda s: g * s * (1 + 2 * fine) / (s + 2 * fine)) / classical_rate

# In-plane one-phonon scattering from explicit spinors and polarizations
long_mod = lame_lambda + 2 * lame_mu
direct = 0.0
n_th, n_dir = 48, 24
for th in (np.arange(n_th) + 0.5) * 2 * pi / n_th:
    for tq in np.arange(n_dir) * 2 * pi / n_dir:
        o0, ox, oy = spinor_overlaps(tq - pi / 2 - th / 2, tq - pi / 2 + th / 2)
        cx, sy = np.cos(tq), np.sin(tq)
        for pol, mod in (((cx, sy), long_mod), ((-sy, cx), lame_mu)):
            uxx, uyy = cx * pol[0], sy * pol[1]
            uxy = 0.5 * (cx * pol[1] + sy * pol[0])
            M = g * o0 * (uxx + uyy) + B * (ox * (uxx - uyy) - 2 * oy * uxy)
            direct += (1 - np.cos(th)) * abs(M)**2 * kT / mod
direct *= 2 * pi / n_th / n_dir * kF / (2 * pi * hv)
in_plane = kF * kT / (2 * pi * hv) * (
    pi * g**2 / (2 * long_mod) + pi * B**2 * (1 / long_mod + 1 / lame_mu))
assert abs(direct / in_plane - 1) < 1e-8

lam = np.log(kF / qc)
bracket = g**2 / 2 * (lam - 0.5) + B**2 * lam
rho = closed_resistivity(density, temperature, qc)
rate = rho / R_half * EF
mobility = 1 / (density * 1e18 * e * rho) * 1e4

print(f"Input density: {density*1e14:.2e} 1/cm^2; temperature: {temperature:.0f} K")
print(f"Input sheet size: {sheet:.0f} nm; velocity: {velocity:.2e} m/s")
print(f"Input g: {g:.1f} eV; beta: {beta:.1f}; bond: {bond:.3f} nm")
print(f"Input rigidity: {kappa:.1f} eV; mass density: {mass_density:.1e} kg/m^2")
print(f"Input Lame mu: {lame_mu:.0f}, lambda: {lame_lambda:.0f} eV/nm^2")
print(f"Young modulus: {young:.0f} eV/nm^2")
print(f"hbar v: {hv:.4f} eV nm; gauge coupling B: {B:.3f} eV")
print(f"Flexural constant alpha: {alpha*1e-18:.3e} m^2/s")
print(f"kF: {kF:.4f} 1/nm; qc: {qc:.5f} 1/nm; Lambda: {lam:.3f}")
print(f"Fermi energy: {EF*1e3:.2f} meV; kT: {kT*1e3:.3f} meV")
print(f"Flexural energy at 2kF over kB: {T_BG:.3f} K")
print(f"Coupling bracket: {bracket:.1f} eV^2")
print(f"hbar/tau: {rate*1e3:.3f} meV; tau: {hbar/rate*1e15:.1f} fs")
print(f"Closed resistivity: {rho:.1f} ohm per square")
print(f"Closed mobility: {mobility:.0f} cm^2/Vs")
print(f"kF times mean free path: {EF/rate:.2f}")
print(f"Membrane ensemble / pair sum: {membrane/pair_sum:.4f}")
print(f"Quadrature / closed at kF/qc=1000: "
      f"{strict/closed_resistivity(density, temperature, 1e-3*kF):.5f}")
for T, value in zip(temps, rho_T):
    print(f"T={T:.0f} K: full {value:.1f}, "
          f"closed {closed_resistivity(density, T, qc):.1f} ohm")
print(f"Temperature exponent without thermal smearing, 50 to 200 K: {exponent:.5f}")
for n, value, ratio in zip(dens, rho_n, ratios):
    print(f"n={n*1e14:.0e} 1/cm^2: full {value:.1f}, "
          f"closed {closed_resistivity(n, temperature, qc):.1f} ohm, R={ratio:.4f}")
print(f"Resistivity with angular factor R: {rho*ratios[1]:.1f} ohm")
print(f"Mobility with angular factor R: {mobility/ratios[1]:.0f} cm^2/Vs")
print(f"Inelastic / classical at {temperature:.0f} K: {inelastic_ratio:.5f}")
print(f"Inelastic / classical at {T_BG/5:.3f} K: {cold_ratio:.3f}")
print(f"Chemical potential: {mu*kT*1e3:.2f} meV")
print(f"Smeared mean E^2 / EF^2: {mean_E2/r**2:.6f}")
print(f"Anharmonic q*: {q_star:.3f} 1/nm; q*/(2kF): {q_star/(2*kF):.2f}")
print(f"Temperature where q*=2kF: {T_star:.2f} K")
print(f"Rough anharmonic / harmonic resistivity: {anharmonic_ratio:.4f}")
print(f"Strain where tension equals bending at kF: {strain_cross:.2e}")
print(f"Strained / unstrained resistivity at strain {strain:.0e}: {strain_ratio:.5f}")
print(f"In-plane phonon resistivity: {resistivity(in_plane, density):.2f} ohm")
print(f"Angle-dependent / constant screening: {screen_ratio:.4f}")
print("tests ok")
```

Running it gives:

```
Input density: 4.00e+11 1/cm^2; temperature: 100 K
Input sheet size: 1000 nm; velocity: 1.00e+06 m/s
Input g: 3.0 eV; beta: 3.0; bond: 0.142 nm
Input rigidity: 1.1 eV; mass density: 7.6e-07 kg/m^2
Input Lame mu: 900, lambda: 200 eV/nm^2
Young modulus: 1980 eV/nm^2
hbar v: 0.6582 eV nm; gauge coupling B: 6.953 eV
Flexural constant alpha: 4.816e-07 m^2/s
kF: 0.1121 1/nm; qc: 0.00628 1/nm; Lambda: 2.882
Fermi energy: 73.79 meV; kT: 8.617 meV
Flexural energy at 2kF over kB: 0.185 K
Coupling bracket: 150.0 eV^2
hbar/tau: 4.965 meV; tau: 132.6 fs
Closed resistivity: 868.4 ohm per square
Closed mobility: 17968 cm^2/Vs
kF times mean free path: 14.86
Membrane ensemble / pair sum: 0.9999
Quadrature / closed at kF/qc=1000: 1.00004
T=50 K: full 218.2, closed 217.1 ohm
T=100 K: full 872.9, closed 868.4 ohm
T=200 K: full 3491.6, closed 3473.7 ohm
Temperature exponent without thermal smearing, 50 to 200 K: 2.00006
n=2e+11 1/cm^2: full 1537.6, closed 1524.8 ohm, R=0.9559
n=4e+11 1/cm^2: full 872.9, closed 868.4 ohm, R=0.9504
n=8e+11 1/cm^2: full 488.8, closed 487.2 ohm, R=0.9455
Resistivity with angular factor R: 825.3 ohm
Mobility with angular factor R: 18907 cm^2/Vs
Inelastic / classical at 100 K: 0.99994
Inelastic / classical at 0.037 K: 0.551
Chemical potential: 72.11 meV
Smeared mean E^2 / EF^2: 1.000013
Anharmonic q*: 0.917 1/nm; q*/(2kF): 4.09
Temperature where q*=2kF: 5.97 K
Rough anharmonic / harmonic resistivity: 0.0125
Strain where tension equals bending at kF: 6.28e-06
Strained / unstrained resistivity at strain 1e-04: 0.01056
In-plane phonon resistivity: 10.29 ohm
Angle-dependent / constant screening: 0.9543
tests ok
```
